# Why Uniform Ultrafast Demagnetization Launches Shear Waves from Film Faces: verification in Python

```python
"""
Result under test: local transfer of angular momentum density s to a cubic
lattice gives the torque density tau = -ds/dt and the antisymmetric stress
    sigma_ij = (1/2) eps_ijk tau_k   (i: force, j: face normal),
hence a body force (1/2) curl tau and a surface force (1/2) tau x n.
A uniform tau pushes only on boundaries and launches shear waves there.
Film: 0 < z < d, free face z = 0, substrate z > d, magnetization along x,
displacement along y, A = tau_x/2, shear modulus G, density rho,
shear speed c = sqrt(G/rho), impedance Z = rho c, n = outward normal.
"""
import itertools
import numpy as np
import sympy as sp
from scipy import constants as const

rng = np.random.default_rng(4)

# ---------- symmetry: which stress can be linear in an axial vector ----------
rotations = []
for perm in itertools.permutations(range(3)):
    for signs in itertools.product((1, -1), repeat=3):
        R = np.zeros((3, 3))
        R[range(3), perm] = signs
        if np.linalg.det(R) > 0:
            rotations.append(R)
assert len(rotations) == 24
raw_map = rng.normal(size=(3, 3, 3))
mean_map = sum(np.einsum('ia,jb,kc,abc->ijk', R, R, R, raw_map)
               for R in rotations) / 24
levi = np.array([[[float(sp.LeviCivita(i, j, k)) for k in range(3)]
                  for j in range(3)] for i in range(3)])
symmetric_left = np.abs(mean_map + mean_map.transpose(1, 0, 2)).max()
assert abs(mean_map[0, 1, 2]) > 1e-3
assert np.allclose(mean_map, mean_map[0, 1, 2] * levi, atol=1e-12)
# any stress invariant under the fourfold rotation about x (all orders in M)
about_x = [R for R in rotations if R[0, 0] == 1]
raw_stress = rng.normal(size=(3, 3))
mean_stress = sum(R @ raw_stress @ R.T for R in about_x) / len(about_x)
assert len(about_x) == 4 and abs(mean_stress[1, 2]) > 1e-3
assert abs(mean_stress[1, 2] + mean_stress[2, 1]) < 1e-12

# ---------- torque balance for a nonuniform torque density in a box ----------
x, y, z = sp.symbols('x y z')
pos = sp.Matrix([x, y, z])
box = [(x, 0, 1), (y, 0, 2), (z, 0, 3)]
tau = sp.Matrix([1 + x*z + y**2, z*y - x, 2 + x*y*z])
curl = sp.Matrix([sp.diff(tau[2], y) - sp.diff(tau[1], z),
                  sp.diff(tau[0], z) - sp.diff(tau[2], x),
                  sp.diff(tau[1], x) - sp.diff(tau[0], y)])


def integrate(vector, ranges):
    return vector.applyfunc(lambda e: sp.integrate(sp.expand(e), *ranges))


net_force = integrate(curl / 2, box)
net_torque = integrate(pos.cross(curl / 2), box)
for axis, (var, low, high) in enumerate(box):
    others = [b for k, b in enumerate(box) if k != axis]
    for place, sign in ((low, -1), (high, 1)):
        normal = sp.zeros(3, 1)
        normal[axis] = sign
        traction = tau.cross(normal) / 2
        net_force += integrate(traction.subs(var, place), others)
        net_torque += integrate(pos.cross(traction).subs(var, place), others)
assert net_force == sp.zeros(3, 1)
assert net_torque == integrate(tau, box)


# ---------- force couples on the bonds of a cubic lattice ----------
def bond_ends(shape, bond):
    """Index slices of the first and second atoms of all bonds of one type."""
    first = tuple(slice(max(0, -b), n - max(0, b)) for n, b in zip(shape, bond))
    second = tuple(slice(max(0, b), n - max(0, -b)) for n, b in zip(shape, bond))
    return first, second


def face_force(bonds, axis_vector, n=17):
    """Force per cell area on the lower face, largest force on inner atoms."""
    torque = sum(np.cross(b, np.cross(axis_vector, b)) for b in bonds)
    strength = 1 / (torque @ axis_vector)       # unit torque per cell
    force = np.zeros((n, n, n, 3))
    for b in bonds:
        first, second = bond_ends((n, n, n), b)
        push = strength * np.cross(axis_vector, b)
        force[second] += push
        force[first] -= push
    mid = n // 2
    return force[mid, mid, :mid].sum(axis=0), np.abs(force[mid, mid, 4:-4]).max()


def half_shell(kind):
    shell = {tuple(s * q for s, q in zip(signs, p))
             for p in itertools.permutations(kind)
             for signs in itertools.product((1, -1), repeat=3)}
    return [np.array(b) for b in sorted(shell) if b > (0, 0, 0)]


down = np.array([0., 0., -1.])
directions = [np.array(v) / np.linalg.norm(v)
              for v in ([1., 0, 0], [0, 0, 1.], [1., 2., 2.])]
for kind in ((1, 0, 0), (1, 1, 0), (1, 1, 1), (2, 1, 0)):
    for direction in directions:
        pushed, inner = face_force(half_shell(kind), direction)
        assert np.allclose(pushed, np.cross(direction, down) / 2, atol=1e-12)
        assert inner < 1e-12
face_inplane = face_force(half_shell((2, 1, 0)), directions[0])[0][1]
face_normal = np.linalg.norm(face_force(half_shell((2, 1, 0)), directions[1])[0])
# same torque, but carried only by bonds normal to the film: twice the force
face_uneven = face_force([np.array([0, 0, 1])], directions[0])[0][1]
assert abs(face_uneven - 2 * face_inplane) < 1e-12

# ---------- moving atoms: finite 2D lattice in the y-z plane ----------
# unit mass and spacing; diagonal springs of unit strength give shear speed 1
ny, nz, step = 160, 120, 0.25
pulse_mid, pulse_sigma = 22.0, 5.0
springs = [((1, 0), 1.5), ((0, 1), 1.5), ((1, 1), 1.0), ((1, -1), 1.0)]


def unit_pulse(t, mid, sigma):
    return np.exp(-(t - mid)**2 / (2 * sigma**2)) / (sigma * np.sqrt(2 * np.pi))


couple = np.zeros((ny, nz, 2))                  # unit torque per cell
couple[:, :-1, 0] += 0.5
couple[:, 1:, 0] -= 0.5
couple[1:, :, 1] += 0.5
couple[:-1, :, 1] -= 0.5
Y, Zc = np.meshgrid(np.arange(ny), np.arange(nz), indexing='ij')
torque_faces = -(Zc * couple[..., 0]).sum()
torque_rims = (Y * couple[..., 1]).sum()
face_share = torque_faces / (torque_faces + torque_rims)
assert abs(face_share - 0.5) < 0.005            # finite lattice: order 1/size
disp = np.zeros((ny, nz, 2))
vel = np.zeros_like(disp)
spin_lost = ny * nz
lattice_L = []
for k in range(400):
    force = couple * unit_pulse(k * step, pulse_mid, pulse_sigma)
    for bond, stiffness in springs:
        first, second = bond_ends((ny, nz), bond)
        unit = np.array(bond) / np.hypot(*bond)
        pull = stiffness * ((disp[second] - disp[first]) @ unit)
        force[first] += pull[..., None] * unit
        force[second] -= pull[..., None] * unit
    vel += step * force
    disp += step * vel
    if k in (187, 399):
        lattice_L.append((Y * vel[..., 1] - Zc * vel[..., 0]).sum() / spin_lost)
    if k == 187:
        now = (k + 0.5) * step
        depth = np.arange(nz) + 0.5
        wave = 0.5 * (unit_pulse(now - depth, pulse_mid, pulse_sigma)
                      - unit_pulse(now - (nz - depth), pulse_mid, pulse_sigma))
        wave_error = np.abs(vel[ny // 2, :, 0] - wave).max() / wave.max()
assert wave_error < 0.025        # lattice dispersion of a pulse 5 spacings wide
assert abs(lattice_L[0] - 1) < 0.01             # missing bonds at the surface
assert abs(lattice_L[1] - lattice_L[0]) < 1e-4

# ---------- worked example: rough values, iron-like film on stiff oxide ------
d = 20e-9
M0, loss, g_mech = 1.7e6, 0.20, 1.9
rho1, G1, rho2, G2 = 7900., 115e9, 3600., 150e9
fwhm = 0.4e-12
sigma_t = fwhm / np.sqrt(8 * np.log(2))
gamma = g_mech * const.e / (2 * const.m_e)
s0 = -M0 / gamma                                # electrons: s opposite to M
delta_s = -loss * s0                            # change of s_x
impulse = -delta_s / 2                          # time integral of A
A_peak = impulse / (sigma_t * np.sqrt(2 * np.pi))
c1, c2 = np.sqrt(G1 / rho1), np.sqrt(G2 / rho2)
Z1, Z2 = rho1 * c1, rho2 * c2
Zsum, transit, t_mid = Z1 + Z2, d / c1, 5 * sigma_t


def layered_film(profile, cells=500):
    """Finite differences; returns times, interface and face velocity, strain."""
    dz1 = d / cells
    dt = 0.95 * dz1 / c1
    n2 = 4 * cells
    dz = np.r_[np.full(cells, dz1), np.full(n2, dz1 * c2 / c1)]
    G = np.r_[np.full(cells, G1), np.full(n2, G2)]
    cell_mass = dz * np.r_[np.full(cells, rho1), np.full(n2, rho2)]
    mass = 0.5 * (np.r_[cell_mass, 0] + np.r_[0, cell_mass])
    drive = np.r_[profile((np.arange(cells) + 0.5) * dz1), np.zeros(n2)]
    v, strain = np.zeros(len(mass)), np.zeros(len(dz))
    out = []
    for k in range(int((t_mid + 4.5 * transit) / dt)):
        stress = G * strain + drive * impulse * unit_pulse(k*dt, t_mid, sigma_t)
        v[1:-1] += dt * (stress[1:] - stress[:-1]) / mass[1:-1]
        v[0] += dt * stress[0] / mass[0]
        v[-1] -= dt * stress[-1] / mass[-1]
        strain += dt * (v[1:] - v[:-1]) / dz
        out.append(((k + 0.5) * dt, v[cells], v[0], strain[cells // 4]))
    return np.array(out).T


def window(times, center, half):
    return np.abs(times - center) < half


def signed_peak(values):
    return values[np.argmax(np.abs(values))]


def uniform(depth):
    return np.ones_like(depth)


times, v_int, v_face, strain_q = layered_film(uniform)
dt = times[1] - times[0]
r = (Z1 - Z2) / Zsum
echo_law = np.array([-1, 2, -2*Z1/Zsum, 2*r, -2*Z1*r/Zsum]) / Zsum
echo_step = np.array([v_int[window(times, t_mid + n*transit, transit/2)].sum()*dt
                      for n in range(5)])
assert np.allclose(echo_step, impulse * echo_law, atol=3e-3*abs(impulse)/Zsum)
peaks = [signed_peak(v_int[window(times, t_mid + n*transit, transit/4)])
         for n in range(2)]
assert np.allclose(peaks, A_peak * echo_law[:2], rtol=5e-3)
early = times < t_mid + transit / 2
face_step = v_face[early].sum() * dt
assert abs(face_step / (impulse / Z1) - 1) < 2e-3
strain_peak = signed_peak(strain_q[early])
assert abs(strain_peak / (-A_peak / G1) - 1) < 5e-3
between = np.argmin(np.abs(times - t_mid - transit / 2))
quiet = abs(v_int[between] / peaks[0])
assert quiet < 1e-3
net_left = echo_step.sum() / echo_step[0]
assert abs(net_left) < 0.03                     # echoes after the fifth remain
coarse = layered_film(uniform, 250)
coarse_peak = signed_peak(coarse[1][window(coarse[0], t_mid+transit, transit/4)])
mesh_shift = abs(coarse_peak / peaks[1] - 1)
assert mesh_shift < 0.01

# graded loss with the same mean: the interior now radiates as well
decay = 20e-9
g0 = (d / decay) / (1 - np.exp(-d / decay))


def graded(depth):
    return g0 * np.exp(-depth / decay)


t_g, v_g = layered_film(graded)[:2]
slope = -graded(d / 2) / decay
mid_signal = np.interp(t_mid + transit / 2, t_g, v_g)
assert abs(mid_signal / (impulse * c1 * slope / Zsum) - 1) < 0.01
graded_ratio = [signed_peak(v_g[window(t_g, t_mid + n*transit, transit/4)])
                / peaks[n] for n in range(2)]

# ---------- sizes of neglected effects (rough inputs) ----------
recovery_share, recovery_time = 0.5, 3e-12
recovery_ratio = recovery_share * abs(impulse) / recovery_time / abs(A_peak)
layer = 0.14e-9
q = np.linspace(0, np.pi / layer, 4001)
spectrum = np.exp(-(q * c1 * sigma_t)**2 / 2)
slip = (2 * c1 / layer * np.sin(q * layer / 2) - c1 * q) * transit
shifts = np.linspace(-1e-9, 1e-9, 401)
dispersed = max((spectrum * np.cos(q * s - slip)).sum() for s in shifts)
dispersion_peak = dispersed / spectrum.sum()
roughness = 0.3e-9
rough_peak = 1 / np.sqrt(1 + (roughness / c1 / sigma_t)**2)
magnetoelastic, tilt = 1e7, np.radians(1.0)
me_stress = magnetoelastic * (1 - (1 - loss)**2) * np.sin(tilt)**2
me_impulse_ratio = me_stress * transit / abs(impulse)
bulk_modulus, expansion, heating = 170e9, 1.2e-5, 150.
thermal_stress = 3 * bulk_modulus * expansion * heating
# rough scale for an elastically anisotropic film; an isotropic one has no leak
thermal_leak = thermal_stress * np.sin(np.radians(0.1))
field = 0.1
field_ratio = M0 * field * np.sin(tilt) / (2 * abs(A_peak))
heat_capacity, photon_eV = 3.5e6, 1.55
photon_L = heat_capacity * heating * d * const.hbar / (photon_eV * const.e)
photon_ratio = photon_L / (abs(delta_s) * d)
spot_radius, c_long = 50e-6, 5.5e3              # film; substrate is faster

# ---------- printed numbers ----------
print("SYMMETRY AND LATTICE TESTS")
print(f"symmetric stress left by cubic average: {symmetric_left:.1e}")
print(f"face force / torque density, tau in plane: {face_inplane:.3f}")
print(f"same, tau normal to film: {face_normal:.3f}")
print(f"same, in plane, only normal bonds loaded: {face_uneven:.3f}")
print(f"2D lattice size: {ny} x {nz} atoms")
print(f"share of torque on the two faces: {face_share:.3f}")
print(f"lattice ang. momentum / spin lost, early: {lattice_L[0]:.4f}")
print(f"lattice ang. momentum / spin lost, late: {lattice_L[1]:.4f}")
print(f"largest wave error / peak, early: {100*wave_error:.2f} %")
print("EXAMPLE INPUTS (rough, iron-like film on oxide)")
print(f"thickness: {d*1e9:.0f} nm; magnetization: {M0/1e6:.1f} MA/m")
print(f"loss: {100*loss:.0f} %; FWHM of loss rate: {fwhm*1e12:.1f} ps")
print(f"magnetomechanical factor: {g_mech:.1f}")
print(f"film density: {rho1:.0f} kg/m3; shear modulus: {G1/1e9:.0f} GPa")
print(f"substrate density: {rho2:.0f} kg/m3; modulus: {G2/1e9:.0f} GPa")
print("EXAMPLE RESULTS (M along +x)")
print(f"gamma: {gamma:.4e} rad/(s T)")
print(f"initial s_x: {s0:.3e} J s/m3 = {s0/const.hbar*1e-27:.1f} hbar/nm3")
print(f"change of s_x: {delta_s:.3e} J s/m3")
print(f"time integral of A: {impulse:.3e} Pa s")
print(f"peak stress A: {A_peak/1e6:.3f} MPa")
print(f"shear speed, film: {c1:.0f} m/s; substrate: {c2:.0f} m/s")
print(f"impedance, film: {Z1:.3e}; substrate: {Z2:.3e} kg/(m2 s)")
print(f"peak film strain of surface pulse: {strain_peak:.3e}")
print(f"free-face displacement step: {face_step*1e15:.2f} fm")
print(f"pulse length in film (FWHM): {c1*fwhm*1e9:.2f} nm")
print(f"delay d/c: {transit*1e12:.2f} ps")
print(f"peak interface velocity, pulse 1: {peaks[0]*1e3:.2f} mm/s")
print(f"peak interface velocity, pulse 2: {peaks[1]*1e3:.2f} mm/s")
print("interface steps 1-5 (fm):", *[f"{u*1e15:.2f}" for u in echo_step])
print(f"sum of five steps / first step: {net_left:.4f}")
print(f"signal midway between pulses / pulse 1: {quiet:.1e}")
print(f"mesh halving shift of pulse 2: {100*mesh_shift:.3f} %")
print("NEGLECTED EFFECTS (rough inputs)")
print(f"graded loss, decay {decay*1e9:.0f} nm: pulse 1 x {graded_ratio[0]:.2f}, "
      f"pulse 2 x {graded_ratio[1]:.2f}")
print(f"graded loss, midway velocity: {mid_signal*1e3:.3f} mm/s")
print(f"recovery of {100*recovery_share:.0f} % of loss in "
      f"{recovery_time*1e12:.0f} ps: stress / A = {recovery_ratio:.3f}")
print(f"dispersion, {layer*1e9:.2f} nm layers: peak x {dispersion_peak:.3f}")
print(f"roughness {roughness*1e9:.1f} nm: peak x {rough_peak:.3f}")
print(f"magnetoelastic constant: {magnetoelastic/1e6:.0f} MPa")
print(f"change of its shear stress at 1 deg tilts, if as M squared: {me_stress/1e3:.2f} kPa")
print(f"its impulse over d/c / impulse of A: {me_impulse_ratio:.4f}")
print(f"thermal normal stress, heating by {heating:.0f} K: {thermal_stress/1e6:.0f} MPa")
print(f"shear leak scale, anisotropic film, 0.1 deg miscut: {thermal_leak/1e6:.2f} MPa")
print(f"{field:.1f} T field at 1 deg: torque / peak tau = {field_ratio:.1e}")
print(f"circular {photon_eV:.2f} eV light, ang. mom. / spin lost: "
      f"{photon_ratio:.3f}")
print(f"rim of {spot_radius*1e6:.0f} um spot to centre, through film only: "
      f"{spot_radius/c_long*1e9:.1f} ns")
print("all good")
```

Output:

```
SYMMETRY AND LATTICE TESTS
symmetric stress left by cubic average: 1.7e-16
face force / torque density, tau in plane: 0.500
same, tau normal to film: 0.000
same, in plane, only normal bonds loaded: 1.000
2D lattice size: 160 x 120 atoms
share of torque on the two faces: 0.499
lattice ang. momentum / spin lost, early: 0.9927
lattice ang. momentum / spin lost, late: 0.9927
largest wave error / peak, early: 1.24 %
EXAMPLE INPUTS (rough, iron-like film on oxide)
thickness: 20 nm; magnetization: 1.7 MA/m
loss: 20 %; FWHM of loss rate: 0.4 ps
magnetomechanical factor: 1.9
film density: 7900 kg/m3; shear modulus: 115 GPa
substrate density: 3600 kg/m3; modulus: 150 GPa
EXAMPLE RESULTS (M along +x)
gamma: 1.6709e+11 rad/(s T)
initial s_x: -1.017e-05 J s/m3 = -96.5 hbar/nm3
change of s_x: 2.035e-06 J s/m3
time integral of A: -1.017e-06 Pa s
peak stress A: -2.390 MPa
shear speed, film: 3815 m/s; substrate: 6455 m/s
impedance, film: 3.014e+07; substrate: 2.324e+07 kg/(m2 s)
peak film strain of surface pulse: 2.078e-05
free-face displacement step: -33.76 fm
pulse length in film (FWHM): 1.53 nm
delay d/c: 5.24 ps
peak interface velocity, pulse 1: 44.78 mm/s
peak interface velocity, pulse 2: -89.57 mm/s
interface steps 1-5 (fm): 19.06 -38.12 21.53 -4.93 2.78
sum of five steps / first step: 0.0167
signal midway between pulses / pulse 1: 9.4e-08
mesh halving shift of pulse 2: 0.063 %
NEGLECTED EFFECTS (rough inputs)
graded loss, decay 20 nm: pulse 1 x 0.61, pulse 2 x 1.52
graded loss, midway velocity: 3.491 mm/s
recovery of 50 % of loss in 3 ps: stress / A = 0.071
dispersion, 0.14 nm layers: peak x 0.991
roughness 0.3 nm: peak x 0.907
magnetoelastic constant: 10 MPa
change of its shear stress at 1 deg tilts, if as M squared: 1.10 kPa
its impulse over d/c / impulse of A: 0.0056
thermal normal stress, heating by 150 K: 918 MPa
shear leak scale, anisotropic film, 0.1 deg miscut: 1.60 MPa
0.1 T field at 1 deg: torque / peak tau = 6.2e-04
circular 1.55 eV light, ang. mom. / spin lost: 0.110
rim of 50 um spot to centre, through film only: 9.1 ns
all good
```
